\section*{Interband absorption of a nearly-free-electron alkali metal}

I want the real part $\sigma_1(\omega)$ of the interband conductivity of a monovalent bcc metal, with its prefactor, to leading order in the lattice potential.

\subsection*{Premises and conventions}

I use SI units, electron charge $-e$ with $e>0$, and the free-electron mass $m$. The electrons are independent, the temperature is zero, and the crystal has volume $\Omega$. The one-electron Hamiltonian is
\begin{equation}
H=\frac{p^2}{2m}+V(\mathbf r),\qquad
V(\mathbf r)=\sum_{\mathbf G}V_{\mathbf G}\,e^{i\mathbf G\cdot\mathbf r},
\end{equation}
with a weak, real, local pseudopotential, so that $V_{-\mathbf G}=V_{\mathbf G}^*$. The constant $V_0$ is set to zero. The light field is the uniform total field $E_0\cos\omega t$ along $x$, with $\omega>0$.

The lattice is bcc with cubic constant $a$, one atom per primitive cell and one conduction electron per atom. The potential has cubic symmetry about each atom, so $|V_{\mathbf G}|$ is the same for all vectors of a star.

\subsection*{Geometry of the Fermi sphere}

The cubic cell holds two electrons, so $n=2/a^3$ and
\begin{equation}
k_F=(3\pi^2n)^{1/3}=\frac{(6\pi^2)^{1/3}}{a}.
\end{equation}
The reciprocal lattice consists of $(2\pi/a)(h,k,l)$ with $h+k+l$ even. Its shortest nonzero vectors are the 12 members of the star $\{110\}$, with length $G=2\pi\sqrt2/a$. The ratio
\begin{equation}
g\equiv\frac{G}{k_F}=\frac{2\pi\sqrt2}{(6\pi^2)^{1/3}}
\end{equation}
does not contain $a$. Its value is 2.28. Since $g>2$, we have $k_F<G/2$, and the Fermi sphere lies inside the first zone.

This has a consequence that I need below. If $|\mathbf k|<k_F$ and $\mathbf G'$ is any nonzero reciprocal lattice vector, then
\begin{equation}
|\mathbf k-\mathbf G'|\ge G'-|\mathbf k|>G-k_F>k_F .
\end{equation}
Every plane wave that the lattice couples to an occupied one is therefore empty and higher in energy.

\subsection*{Absorption rate}

The field follows from the vector potential $A_x=-(E_0/\omega)\sin\omega t$. In $(\mathbf p+e\mathbf A)^2/2m$ the term in $A^2$ is uniform in space and causes no transitions. The linear term is
\begin{equation}
H'=\frac{e}{m}A_xp_x=-\frac{eE_0}{m\omega}\,p_x\sin\omega t .
\end{equation}
Its part in $e^{-i\omega t}$ has an amplitude of magnitude $eE_0/(2m\omega)$ times $p_x$. By Fermi's golden rule, the absorption rate from $i$ to $f$ is
\begin{equation}
w_{fi}=\frac{2\pi}{\hbar}\left(\frac{eE_0}{2m\omega}\right)^2
|\langle f|p_x|i\rangle|^2\,\delta(E_f-E_i-\hbar\omega).
\end{equation}
At zero temperature each empty state lies above each occupied one, so there is no emission to subtract. I equate the absorbed power density $\hbar\omega\sum w_{fi}/\Omega$ to the Joule heat $\tfrac12\sigma_1E_0^2$:
\begin{equation}
\sigma_1(\omega)=\frac{\pi e^2}{m^2\omega\,\Omega}
\sum_{i}^{\rm occ}\sum_{f}^{\rm empty}|\langle f|p_x|i\rangle|^2\,
\delta(E_f-E_i-\hbar\omega),
\end{equation}
where the sums include spin.

I check this prefactor on one electron in a harmonic well of frequency $\omega_b$. There $|\langle1|p_x|0\rangle|^2=m\hbar\omega_b/2$, and integration over $\omega$ gives $\pi e^2/(2m\Omega)$, which is the $f$-sum rule for one electron.

\subsection*{Matrix element}

The kinetic energy commutes with $p_x$, so
\begin{equation}
[H,p_x]=[V,p_x]=i\hbar\,\frac{\partial V}{\partial x}.
\end{equation}
Taking this between eigenstates of $H$ gives
\begin{equation}
\langle f|p_x|i\rangle=\frac{i\hbar}{E_f-E_i}
\left\langle f\left|\frac{\partial V}{\partial x}\right|i\right\rangle .
\end{equation}
The delta function sets $E_f-E_i=\hbar\omega$. The squared matrix element then carries an explicit factor of second order in $V$, and to leading order I may take everything else at $V=0$. The occupied states become the plane waves of the Fermi sphere.

Some final plane waves are degenerate with each other, and $V$ may mix them. This does no harm, because the sum over $f$ contains the final states through the operator $\sum_f|f\rangle\langle f|\,\delta(E_f-E_i-\hbar\omega)$, which does not depend on the basis chosen within a degenerate set. I evaluate it in plane waves, where
\begin{equation}
\left\langle\mathbf k-\mathbf G\left|\frac{\partial V}{\partial x}\right|\mathbf k\right\rangle
=-iG_xV_{-\mathbf G}
\quad\Longrightarrow\quad
|\langle f|p_x|i\rangle|^2=\frac{G_x^2|V_{\mathbf G}|^2}{\omega^2}.
\end{equation}

A two-wave calculation confirms this. Let $\Delta$ be the free-electron energy difference between $\mathbf k-\mathbf G$ and $\mathbf k$. Diagonalising $H$ in these two waves mixes them by an angle $\theta$ with $\tan2\theta=2|V_{\mathbf G}|/\Delta$. The momentum matrix element along $\mathbf G$ then has magnitude
\begin{equation}
\hbar G\sin\theta\cos\theta=\frac{\hbar G|V_{\mathbf G}|}{\sqrt{\Delta^2+4|V_{\mathbf G}|^2}} .
\end{equation}
The root is the energy separation of the two eigenstates, which is $\hbar\omega$ at resonance, so I recover $G|V_{\mathbf G}|/\omega$.

\subsection*{Sum over the star}

With $\sum_i\to2\Omega\int d^3k/(2\pi)^3$, the star $\{110\}$ contributes
\begin{equation}
\sigma_1=\frac{\pi e^2}{m^2\omega^3}\,|V_G|^2
\Big(\sum_{\{110\}}G_x^2\Big)\frac{2}{(2\pi)^3}\,J(\omega),
\end{equation}
\begin{equation}
J(\omega)=\int_{k<k_F}d^3k\;
\delta\!\left(\frac{\hbar^2}{2m}\left(G^2-2\mathbf k\cdot\mathbf G\right)-\hbar\omega\right).
\end{equation}
The argument of the delta function uses $|\mathbf k-\mathbf G|^2-k^2=G^2-2\mathbf k\cdot\mathbf G$. Because the Fermi sea is a sphere, $J$ is the same for all 12 vectors. By cubic symmetry, $\sum G_x^2=12\,G^2/3=4G^2$.

\subsection*{The integral over the sphere}

Let $k_z$ be the component of $\mathbf k$ along $\mathbf G$. The delta function selects the plane
\begin{equation}
k_z=\frac G2-\frac{m\omega}{\hbar G},
\end{equation}
and contributes the factor $m/(\hbar^2G)$. The plane cuts the sphere in a disc of area $\pi(k_F^2-k_z^2)$ if $|k_z|<k_F$, and misses it if $|k_z|>k_F$. Hence
\begin{equation}
J=\frac{\pi m}{\hbar^2G}\,(k_F-k_z)(k_F+k_z).
\end{equation}
The disc shrinks to a point at $k_z=\pm k_F$, which defines the two edges
\begin{equation}
\hbar\omega_0=\frac{\hbar^2}{2m}G(G-2k_F),\qquad
\hbar\omega_1=\frac{\hbar^2}{2m}G(G+2k_F).
\end{equation}
Subtracting these from $\hbar\omega=(\hbar^2/2m)\,G(G-2k_z)$ gives
\begin{equation}
\omega-\omega_0=\frac{\hbar G}{m}(k_F-k_z),\qquad
\omega_1-\omega=\frac{\hbar G}{m}(k_F+k_z),
\end{equation}
and therefore
\begin{equation}
J=\frac{\pi m^3}{\hbar^4G^3}\,(\omega-\omega_0)(\omega_1-\omega).
\end{equation}

\subsection*{Result}

I insert $J$ and the star sum. The constants combine as $\pi\cdot4\cdot2\cdot\pi/(2\pi)^3=1/\pi$, so that
\begin{equation}
\boxed{\;\sigma_1(\omega)=\frac{e^2m\,|V_G|^2}{\pi\hbar^4G}\;
\frac{(\omega-\omega_0)(\omega_1-\omega)}{\omega^3},
\qquad \omega_0<\omega<\omega_1\;}
\end{equation}
and the star contributes nothing outside this interval. This is the Wilson--Butcher form.

In units of the Fermi energy $E_F=\hbar^2k_F^2/2m$ the edges are
\begin{equation}
\frac{\hbar\omega_0}{E_F}=g(g-2),\qquad \frac{\hbar\omega_1}{E_F}=g(g+2),
\end{equation}
with the values 0.638 and 9.76. At the lower edge the electron starts from the point of the Fermi sphere nearest to a zone face.

Other stars have larger $G'$. Their lower edge is proportional to $G'(G'-2k_F)$, which increases with $G'$ for $G'>k_F$. The next star is $\{200\}$ with $G'=\sqrt2\,G$, and it starts at $\hbar\omega=$ 3.95 $E_F$. Below that energy the boxed formula is the whole interband conductivity at this order in $V$.

\subsection*{Position of the maximum}

With $x=\hbar\omega/E_F$, the spectral shape is
\begin{equation}
s(x)=\frac{(x-x_0)(x_1-x)}{x^3}
=-\frac1x+\frac{2g^2}{x^2}-\frac{g^2(g^2-4)}{x^3},
\end{equation}
where $x_{0,1}=g(g\mp2)$. Its derivative is
\begin{equation}
s'(x)=\frac{x^2-4g^2x+3g^2(g^2-4)}{x^4}.
\end{equation}
The numerator vanishes at $x=2g^2\pm g\sqrt{g^2+12}$. The upper root exceeds $2g^2$, which exceeds $x_1=g^2+2g$ because $g>2$. Since $s$ is positive between its zeros $x_0$ and $x_1$, its maximum there is at the lower root,
\begin{equation}
\frac{\hbar\omega_p}{E_F}=g\left(2g-\sqrt{g^2+12}\right),
\end{equation}
which equals 0.940. This lies below the onset of the $\{200\}$ star.

\subsection*{Numerical illustration: a model of sodium}

I model Na as a monovalent bcc metal with an assumed lattice constant $a=$ 0.43 nm and an assumed Fourier coefficient $|V_{110}|=$ 0.25 eV. The numbers below belong to this model.

The Fermi wave number is $k_F=$ 9.06 nm$^{-1}$, the reciprocal lattice vector is $G=$ 20.7 nm$^{-1}$, and the Fermi energy is $E_F=$ 3.13 eV. The threshold follows as
\begin{equation}
\hbar\omega_0=g(g-2)\,E_F=2.00\ \mathrm{eV}.
\end{equation}
For each occupied $\mathbf k$, the first-order admixture of a wave $\mathbf k-\mathbf G$ from the star has magnitude at most $|V_{110}|/\hbar\omega_0=$ 0.125.

The maximum lies at $\hbar\omega_p=$ 2.94 eV. There the boxed formula gives $\sigma_1=$ 31.5 S/cm. With the time factor $e^{-i\omega t}$, the interband part of the imaginary dielectric function is $\epsilon_2=\sigma_1/(\epsilon_0\omega)$, which at the maximum equals 0.0796.